# Hole mass and temperature: the coupling of light and split-off holes

**Premises.** Count hole energy $E$ downward from the valence-band top $E_v$, and write $e=\hbar^2k^2/(2m_0)$. Let $D$ be the spin-orbit splitting at $k=0$. The bands are isotropic, so put $\mathbf k$ along $z$, the axis of quantisation. The parameters $g_1$ and $g$, with $g>0$ and $g_1>2g$, are defined by the energies without spin-orbit coupling:

- the orbital along $\mathbf k$ has $(g_1+4g)e$;
- the two orbitals across $\mathbf k$ have $(g_1-2g)e$.

These forms are used at all $k$, and the holes obey Boltzmann statistics. The mass $m_{dh}$ covers all three branches, each with twofold degeneracy:

$$p=2\left(\frac{m_{dh}k_BT}{2\pi\hbar^2}\right)^{3/2}e^{-(E_F-E_v)/k_BT}.$$

Integrating over $\mathbf k$, with $x=e/k_BT$, gives

$$M\equiv\left(\frac{m_{dh}}{m_0}\right)^{3/2}=\frac{2}{\sqrt\pi}\int_0^\infty\sqrt x\,\sum_j e^{-E_j/k_BT}\,dx .$$

A branch $E=ae$ contributes $a^{-3/2}$.

## A wrong attempt

**This attempt is wrong, and so is its result.**

**W1.** The states $|3/2,\pm3/2\rangle$ contain transverse orbitals only, so $E_{hh}=(g_1-2g)e$.

**W2.** The state $|3/2,1/2\rangle$ has weight 2/3 on the longitudinal orbital, and $|1/2,1/2\rangle$ has weight 1/3. Their mean energies are therefore $(g_1+2g)e$ and $D+g_1e$. Take these as the light-hole and split-off bands.

**W3.** Integration gives

$$M_{\text{wrong}}=(g_1-2g)^{-3/2}+(g_1+2g)^{-3/2}+g_1^{-3/2}e^{-D/k_BT}.$$

> **Predict:** set $D=0$. How many different slopes $dE/de$ should the three branches have?

## The symptom

Two. At $D=0$ spin decouples from the orbitals, and a rotation about $\mathbf k$ turns one transverse orbital into the other, so two branches must coincide. The attempt gives three different slopes: $g_1-2g$, $g_1$ and $g_1+2g$.

## The faulty line

It is W2. Mean energies are diagonal matrix elements, and they are band energies only if the off-diagonal element vanishes.

> **Predict:** both states mix the same longitudinal and transverse parts. What is the element between them?

## The mended derivation

With suitable phases the two states are

$$\sqrt{\tfrac23}\,|L\rangle+\sqrt{\tfrac13}\,|T\rangle,\qquad \sqrt{\tfrac13}\,|L\rangle-\sqrt{\tfrac23}\,|T\rangle,$$

where $L$ and $T$ are the longitudinal and transverse parts with their spins. The missing element is

$$\tfrac{\sqrt2}{3}\left[(g_1+4g)-(g_1-2g)\right]e=2\sqrt2\,ge=\sqrt2\,Q,\qquad Q=2ge .$$

The block is thus

$$H=\begin{pmatrix}(g_1+2g)e&2\sqrt2\,ge\\2\sqrt2\,ge&D+g_1e\end{pmatrix},$$

and its eigenvalues are

$$E_{lh,so}=\frac D2+(g_1+g)e\mp\sqrt{\left(\frac D2-ge\right)^2+8g^2e^2}.$$

The block for the opposite spin projection has the same eigenvalues.

> **Predict:** does the coupling push the light-hole energy up or down at small $e$?

Down, away from the split-off level. For $ge\ll D$, expansion to second order gives

$$E_{lh}\simeq(g_1+2g)e-\frac{8g^2e^2}{D}.$$

At $D=0$ the root equals $3ge$, so the slopes become $g_1-2g$ and $g_1+4g$. With the heavy branch, two slopes now coincide, and the symptom is gone.

**Temperature.** At fixed $x$, the energies divided by $k_BT$ depend on temperature through $D/k_BT$ alone. The derivative of each with respect to $D/k_BT$ is the weight of its state on $|1/2,\pm1/2\rangle$, which is positive for both coupled branches when $x>0$. Heating lowers $D/k_BT$, hence lowers these scaled energies and raises $M$. The limits are

$$M\to(g_1-2g)^{-3/2}+(g_1+2g)^{-3/2}\quad(k_BT\ll D),$$

$$M\to2(g_1-2g)^{-3/2}+(g_1+4g)^{-3/2}\quad(k_BT\gg D).$$

The integrand never exceeds its integrable form at $D=0$, so both limits may be taken under the integral.

## The size of the error

Take a model valence band of the 3C-SiC kind with assumed parameters $g_1=$ 2.8, $g=$ 0.7 and $D=$ 10 meV.

> **Predict:** does the wrong formula count too many holes or too few?

| $T$ (K) | $D/k_BT$ | wrong $m_{dh}/m_0$ | mended $m_{dh}/m_0$ | shortfall in $p$ (%) |
|---|---|---|---|---|
| 100 | 1.16 | 0.852 | 0.977 | 18.6 |
| 300 | 0.387 | 0.908 | 1.09 | 24.3 |
| 900 | 0.129 | 0.937 | 1.15 | 26.3 |

Too few. The shortfall is taken at fixed $E_F-E_v$, where $p\propto M$, and it grows down the table. For $k_BT\gg D$ it tends to 27.2 % in this model: the mended mass tends to 1.18 $m_0$, the wrong one to 0.955 $m_0$.